# Free-Carrier Absorption in a Hot Wafer and Its Pyrometry Error

## The problem

A single-wavelength pyrometer converts thermal radiance into temperature by means of an assumed emittance. If the wafer is partly transparent at the pyrometer wavelength, its emittance depends on absorption inside it. For the 850 K n-type InP wafer treated below, an instrument set to the opaque-wafer emittance reads 822 K by the Drude estimate when the background is cold. A quantum estimate of the same absorption lowers the reading to 771 K. We therefore need both the absorption law and its limits.

We treat a doped wafer at photon energies below the band gap and away from lattice absorption, and take the free carriers to be the only absorbers. Consider one parabolic band with carrier density \(N\), mass \(m\), energy-independent relaxation time \(\tau\) and mobility \(\mu=e\tau/m\). For high frequency, weak absorption and a refractive index little changed by the carriers, the claim is

\[
\alpha=\frac{Ne^3\lambda^2}{4\pi^2\varepsilon_0c^3\,n\,m^2\mu},
\]

where \(\lambda\) is the vacuum wavelength, \(n\) the index without carriers, and \(\alpha\) the decay rate of intensity with depth.

## From the equation of motion to conductivity

Let the field be \(\mathrm{Re}(F e^{-i\omega t})\). An electron of charge \(-e\) obeys

\[
m\frac{dv}{dt}=-eF-\frac{mv}{\tau}.
\]

For the steady oscillation, \(d/dt\) becomes \(-i\omega\), so

\[
v=-\frac{e\tau}{m}\frac{F}{1-i\omega\tau}.
\]

The current density is \(J=-Nev=\sigma F\). Hence

\[
\sigma=\frac{Ne^2\tau}{m}\frac{1}{1-i\omega\tau}
=\frac{Ne^2\tau}{m}\frac{1+i\omega\tau}{1+\omega^2\tau^2}.
\]

At \(\omega=0\) this is \(Ne\mu\), which identifies \(\mu=e\tau/m\). The real part of \(\sigma\) gives the absorbed power, because only current in phase with the field does net work over a cycle. A collisionless electron has a velocity 90 degrees out of phase and absorbs nothing on average. This is why high-frequency absorption falls as the mobility rises.

## From conductivity to absorption

The conduction and displacement currents add to

\[
\sigma F-i\omega\varepsilon_0n^2F
=-i\omega\varepsilon_0\left(n^2+\frac{i\sigma}{\varepsilon_0\omega}\right)F.
\]

The bracket is the square of the complex index \(n'+i\kappa\). Its real and imaginary parts give

\[
n'^2-\kappa^2=n^2-\frac{\mathrm{Im}\,\sigma}{\varepsilon_0\omega},
\qquad
2n'\kappa=\frac{\mathrm{Re}\,\sigma}{\varepsilon_0\omega}.
\]

The field varies in space as \(e^{i\omega(n'+i\kappa)z/c}\), so the intensity decays as \(e^{-2\omega\kappa z/c}\). Thus

\[
\alpha=\frac{2\omega\kappa}{c}=\frac{\mathrm{Re}\,\sigma}{n'\varepsilon_0c}.
\]

If \(\kappa\ll n\) and the carrier term in the real part is small, \(n'\approx n\).

Now take \(\omega\tau\gg1\). Then \(1+\omega^2\tau^2\approx\omega^2\tau^2\), and \(1/\tau=e/(m\mu)\) gives

\[
\mathrm{Re}\,\sigma\approx\frac{Ne^2}{m\omega^2\tau}
=\frac{Ne^3}{m^2\omega^2\mu}.
\]

One power of \(1/m\) comes from the electron's inertia, the other from expressing \(\tau\) through \(\mu\). Inserting \(\omega^2=4\pi^2c^2/\lambda^2\) and dividing by \(n\varepsilon_0c\) yields the stated law. At fixed \(\mu\) it scales as \(m^{-2}\); at fixed \(\tau\) it scales as \(m^{-1}\).

In the opposite limit, \(\omega\tau\ll1\), \(\mathrm{Re}\,\sigma\approx Ne\mu\). If absorption is still weak, \(\alpha\approx Ne\mu/(n\varepsilon_0c)\): it no longer depends on wavelength, and it rises with mobility.

## The InP example

The inputs are rough values: \(N=10^{18}\ \mathrm{cm^{-3}}\), \(m=0.08m_0\), \(\mu=1200\ \mathrm{cm^2/Vs}\), \(n=3.1\), \(\lambda=5\ \mu\mathrm m\) and thickness \(d=350\ \mu\mathrm m\). In SI units \(m=7.29\times10^{-32}\) kg and \(\mu=0.12\ \mathrm{m^2/Vs}\), so

\[
\tau=\frac{m\mu}{e}=54.6\ \mathrm{fs},\qquad
\omega\tau=(3.767\times10^{14}\ \mathrm{s^{-1}})\tau=20.6.
\]

The high-frequency condition holds; \(\omega\tau\) would reach 1 near 103 µm. The law gives

\[
\alpha=\frac{10^{24}(1.602\times10^{-19})^3(5\times10^{-6})^2}
{4\pi^2(8.854\times10^{-12})(2.998\times10^8)^3(3.1)(7.29\times10^{-32})^2(0.12)}
\]

in \(\mathrm{m^{-1}}\), or \(55.3\ \mathrm{cm^{-1}}\).

Carriers lower the index to 3.055. Keeping this change and finite \(\omega\tau\) multiplies the result by

\[
\frac{1}{1+1/20.6^2}\,\frac{3.1}{3.055}\approx1.012,
\]

giving about \(56\ \mathrm{cm^{-1}}\). Direct time integration of the equation of motion, with its current inserted in the complex index, gives the same value.

Raising the wavelength by 10% in that calculation gives an exponent of 2.028. The excess over 2 comes mainly from the index: since \(n^2-n'^2\propto\lambda^2\), the factor \(1/n'\) adds \((n^2-n'^2)/n'^2\approx0.030\). Finite \(\omega\tau\) subtracts \(2/(\omega\tau)^2\approx0.005\). These are local values at 5 µm; both grow with wavelength, so the 10% step gives a slightly larger net excess.

## What the pyrometer reads

Let both faces be smooth, with normal-incidence reflectance

\[
R=\left(\frac{n-1}{n+1}\right)^2=0.262,
\]

and let \(t=e^{-\alpha d}\) be the transmission of one pass. A fraction \(1-R\) of incident light enters. Each pass absorbs a fraction \(1-t\) of what starts it, and a fraction \(Rt\) starts the next pass. Summing intensities, and using the equality of emittance and absorptance at a uniform temperature,

\[
\epsilon=(1-R)(1-t)\sum_{j=0}^{\infty}(Rt)^j
=\frac{(1-R)(1-t)}{1-Rt}.
\]

Transmission through the far face occurs after one, three, five passes, and so on:

\[
\mathcal T=(1-R)^2t\sum_{j=0}^{\infty}(R^2t^2)^j
=\frac{(1-R)^2t}{1-R^2t^2}.
\]

Adding intensities assumes that the detector averages over interference fringes, whose spacing is \(\lambda^2/(2nd)\approx12\) nm here.

The Drude value gives \(\alpha d=1.934\) and \(t=0.145\), hence \(\epsilon=0.656\) and \(\mathcal T=0.079\). The opaque setting is \(1-R=0.738\). With cold surroundings, the displayed temperature \(T_r\) satisfies \((1-R)B(T_r)=\epsilon B(T)\), where the Planck radiance \(B\) is proportional to \(1/(e^{hc/\lambda k_BT}-1)\) at fixed wavelength. Solving for \(T_r\),

\[
T_r=\frac{hc/(\lambda k_B)}
{\ln\left[1+\dfrac{1-R}{\epsilon}\left(e^{hc/\lambda k_BT}-1\right)\right]}.
\]

Here \(hc/\lambda k_BT=3.385\), and \(T_r=822\) K. All readings in this text use \(n=3.1\) for both reflectance and absorption. Giving the wafer its carrier-shifted index 3.055, with the setting kept at 0.738, raises them by 2 to 3 K.

If a black susceptor at 900 K fills the view behind the wafer, \(\mathcal T B(900\ \mathrm K)\) is added to the signal, and the reading becomes 855 K. The near agreement with 850 K has a simple origin. For a susceptor at the wafer temperature, the effective emittance would be \(\epsilon+\mathcal T=0.735\), close to the setting 0.738. A hotter susceptor then pushes the reading up.

## Quantum limits of the Drude law

The Drude model treats light as a classical force. Here the photon energy is 248 meV and \(k_BT=73.3\) meV. A photon carries an electron far above its thermal energy, where the scattering rate differs. We now calculate that effect for a parabolic band.

For real field amplitude \(F\), a free electron in \(F\cos\omega t\) has displacement \(\mathbf a\cos\omega t\), with \(a=eF/(m\omega^2)\). In the frame moving with it, the field disappears and the scatterers shake. A Fourier component of their potential becomes

\[
V_qe^{i\mathbf q\cdot(\mathbf r+\mathbf a\cos\omega t)}
\approx V_qe^{i\mathbf q\cdot\mathbf r}
\left[1+\frac{i\mathbf q\cdot\mathbf a}{2}
(e^{-i\omega t}+e^{i\omega t})\right]
\]

for a weak field. The two oscillating terms absorb and emit one photon. The squared amplitude of each is \(|V_q|^2(\mathbf q\cdot\mathbf a)^2/4\), whose orientation average is \(|V_q|^2q^2a^2/12\).

Let \(S(u)\) be the thermal mean, per electron, of

\[
\frac{2\pi}{\hbar}\sum_{\mathbf k'}|V_q|^2q^2\,
\delta(E'+\Delta-E-u),
\]

where \(\mathbf q=\mathbf k'-\mathbf k\), \(\Delta\) is the energy given to the lattice, and \(u\) the energy supplied by light. Phonon occupation factors are included in \(|V_q|^2\). The golden rule gives absorption minus stimulated emission, and equating the absorbed power to \(\tfrac12F^2\mathrm{Re}\,\sigma\) gives

\[
\frac12F^2\mathrm{Re}\,\sigma
=N\hbar\omega\frac{a^2}{12}[S(\hbar\omega)-S(-\hbar\omega)].
\]

Since \(a^2=e^2F^2/(m^2\omega^4)\),

\[
\mathrm{Re}\,\sigma=\frac{Ne^2}{m\omega^2}\Gamma(\omega),\quad
\Gamma(\omega)=\frac{\hbar}{6m\omega}[S(\hbar\omega)-S(-\hbar\omega)].
\]

Thus \(\Gamma\) replaces \(1/\tau\).

**Classical limit.** Every transition has a reverse. Boltzmann electron weights and thermal phonon occupations give \(S(-u)=e^{-u/k_BT}S(u)\). For small \(\hbar\omega/k_BT\), the difference is therefore \((\hbar\omega/k_BT)S(0)\), and

\[
\Gamma\rightarrow\frac{\hbar^2S(0)}{6mk_BT}.
\]

The thermal momentum-loss rate, with \(W\) the scattering rate without light, is

\[
\Gamma_0=\frac{\langle\sum W\,\mathbf k\cdot(\mathbf k-\mathbf k')\rangle}
{\langle k^2\rangle}
=\frac{\langle\sum Wq^2\rangle}{2\langle k^2\rangle}.
\]

The second equality follows by averaging each process with its reverse. Since \(\langle k^2\rangle=3mk_BT/\hbar^2\), the two rates agree. The classical high-frequency law is recovered, with \(\Gamma_0\) in place of \(1/\tau\).

## Scattering in the example

The estimate includes polar optical phonons of energy \(\hbar\omega_L=43\) meV and ionized donors of density \(N\). In volume \(\Omega\), the phonon coupling is

\[
|V_q|^2=\frac{e^2\hbar\omega_L}{2\varepsilon_0\Omega q^2}
\left(\frac1{9.6}-\frac1{12.5}\right)
\times\{n_L,\ n_L+1\}.
\]

The factors refer to phonon absorption and emission, and \(n_L=1/(e^{\hbar\omega_L/k_BT}-1)\). The numbers 9.6 and 12.5 are the high-frequency and static dielectric constants. The donors, added incoherently, contribute

\[
|V_q|^2=\frac{N}{\Omega}
\left[\frac{e^2}{12.5\,\varepsilon_0(q^2+q_s^2)}\right]^2,\quad
q_s^2=\frac{Ne^2}{12.5\,\varepsilon_0k_BT}.
\]

A fair comparison needs the DC mobility produced by the same scattering. Write the disturbed distribution as \(\delta f=-(e\mathbf F\cdot\mathbf v/k_BT)\tau(E)f_0\). The linear Boltzmann equation becomes

\[
\sum_{\mathbf k'}W(\mathbf k\to\mathbf k')
[k\tau(E)-k'\cos\theta\,\tau(E')]=k,
\]

where \(\theta\) is the angle between \(\mathbf k\) and \(\mathbf k'\). Phonons connect \(E\) to \(E\pm\hbar\omega_L\), so this is a set of linear equations on an energy ladder. The current gives \(\mu=e\langle\tau\rangle/m\), with weight \(E^{3/2}e^{-E/k_BT}\) in the average.

The solution is \(\mu=1355\ \mathrm{cm^2/Vs}\), near the chosen 1200. Two factors correct a Drude calculation based on this mobility:

- Energy-dependent scattering gives \(\Gamma_0\langle\tau\rangle=1.08\).
- The finite photon energy gives \(\Gamma(\omega)/\Gamma_0=0.54\).

Their product is 0.586. The Drude value at the model mobility is \(55.26\times1200/1355=48.9\ \mathrm{cm^{-1}}\), so the golden-rule value is \(28.7\ \mathrm{cm^{-1}}\). In this model, \(\omega\tau\gg1\) alone does not ensure an accurate Drude absorption.

The wavelength law changes too. For polar phonons, \(q^2|V_q|^2\) is independent of \(q\), so \(S\) counts final states. At \(\hbar\omega\gg k_BT,\hbar\omega_L\), their density grows as \(\omega^{1/2}\). Hence \(\Gamma\propto\omega^{-1/2}\) and \(\alpha\propto\lambda^{2.5}\). For donors, \(q^2|V_q|^2\propto q^{-2}\propto\omega^{-1}\) at large \(q\), giving \(\Gamma\propto\omega^{-3/2}\) and \(\alpha\propto\lambda^{3.5}\). At 5 µm the dampings are 8.73 and 0.78 ps\(^{-1}\), so phonons dominate. The calculated local exponent is 2.57 at fixed index.

The lower absorption gives \(\epsilon=0.517\). The cold-background reading is 771 K, which is 79 K below the wafer temperature. With the 900 K susceptor behind it, the reading is 858 K, as more susceptor radiation passes through.

## Band structure and the real wafer

The parabolic mass is another approximation. Consider the two-band estimate

\[
E(1+aE)=\frac{\hbar^2k^2}{2m},\qquad
a=\frac{(1-m/m_0)^2}{E_g},
\]

with a rough hot gap \(E_g=1.1\) eV. Differentiation gives \(v=\hbar k/[m(1+2aE)]\). The high-frequency inertial response contains the mean inverse mass \(\langle\nabla_k^2E\rangle/(3\hbar^2)\). Integration by parts with weight \(e^{-E/k_BT}\) turns it into

\[
\frac1{m_{\rm opt}}=\frac{\langle v^2\rangle}{3k_BT}.
\]

The result is \(m_{\rm opt}=0.102m_0\). At fixed mobility, the Drude absorption is multiplied by \((0.08/0.1023)^2\approx0.61\). This factor should not simply be multiplied by the golden-rule correction: that calculation used parabolic states, and nonparabolicity also changes the scattering. One can repeat the golden-rule sum with \(\hbar\mathbf q/m\) replaced by the velocity change \(\mathbf v'-\mathbf v\) and with the nonparabolic density of states, neglecting the overlap of Bloch functions. This gives about \(22\ \mathrm{cm^{-1}}\), a factor 0.78 rather than 0.61, and a cold-background reading near 746 K.

Three other electronic effects can be sized simply. The density is 0.37 of the band's effective density of states, and Fermi statistics raises the mean energy by 6.5% over the Boltzmann value. With an assumed upper-valley offset of 0.6 eV and mass \(0.25m_0\) per valley, four upper valleys hold about 0.6% as many electrons as the main valley in Boltzmann statistics, or 0.7% in Fermi statistics. With a hole mass of \(0.6m_0\), thermal holes number about \(4.5\times10^{13}\ \mathrm{cm^{-3}}\) in Boltzmann statistics and \(4.0\times10^{13}\ \mathrm{cm^{-3}}\) in Fermi statistics, far below the electron density.

The hot mobility and band parameters are rough. A real wafer may also have a rough back face and hot surroundings. In this example the susceptor moves the golden-rule reading from 771 to 858 K, a larger shift than the 51 K between the Drude and golden-rule readings with a cold background. About 7 K of that 51 K comes from the higher mobility of the scattering model. The value \(28.7\ \mathrm{cm^{-1}}\) is also an estimate: it omits lattice absorption, scattering by acoustic phonons and into upper valleys, phonon screening, degeneracy and nonparabolicity, and treats the included scattering in the Born approximation. Screening needs particular care here: the plasmon energy \(\hbar\sqrt{Ne^2/(9.6\,\varepsilon_0m)}\approx42\) meV nearly equals the 43 meV phonon energy, so the long-wavelength modes mix. Static screening of the phonon coupling alone would lower the value by about 7%.

For a measured wafer, the \(\lambda^2/(m^2\mu)\) law gives the classical scale and its dependence on doping. Using it to set an emittance requires weak absorption with \(\omega\tau\gg1\), a refractive index little changed by the carriers, small photon energy compared with \(k_BT\), scattering that depends little on energy, a suitable optical mass, and negligible absorption by other processes. In this example the photon energy is 3.4 times \(k_BT\), and the parabolic mass is below the estimated optical mass, so the law gives only a rough value. The numerical output lists the main values behind these comparisons.

## Computed values

```
Wafer temperature: 850 K
Electron density: 1e+18 cm^-3
Electron mass: 0.08 m0
Mobility, input: 1200 cm2/Vs
Refractive index: 3.1
Wavelength: 5 um
Wafer thickness: 350 um
Angular frequency: 3.767e+14 rad/s
Relaxation time: 54.58 fs
omega*tau: 20.56
Wavelength where omega*tau=1: 102.8 um
Absorption, formula: 55.26 cm^-1
Absorption, full Drude: 55.95 cm^-1
Index with carriers: 3.055
Numerical exponent of density: 1.016
Numerical exponent of wavelength: 2.028
Numerical exponent of mass: -2.010
Numerical exponent of mobility: -0.996
Mass exponent at fixed tau: -1.014
Optical thickness alpha*d: 1.934
Face reflectance: 0.2623
Opaque emittance: 0.7377
Wafer emittance, Drude: 0.6559
Wafer transmittance, Drude: 0.07877
Reading, cold background: 822.4 K
Susceptor temperature: 900 K
Reading with susceptor: 854.6 K
Static dielectric constant: 12.5
High-frequency dielectric constant: 9.6
Phonon energy: 43 meV
Thermal energy kT: 73.25 meV
Photon energy: 248 meV
Photon energy / kT: 3.385
Mobility, scattering model: 1355 cm2/Vs
Phonon damping at photon energy: 8.731 ps^-1
Donor damping at photon energy: 0.7849 ps^-1
Energy-dependence factor: 1.084
Photon-energy factor: 0.5409
Golden rule / Drude, same mobility: 0.5864
Absorption, golden rule: 28.7 cm^-1
Wavelength exponent, golden rule: 2.569
Wafer emittance, golden rule: 0.5172
Reading, golden rule, cold back: 771.4 K
Reading, golden rule, susceptor: 857.9 K
Band gap, hot, input: 1.1 eV
Nonparabolic optical mass: 0.1023 m0
Alpha factor from that mass, fixed mu: 0.6117
Density / band density of states: 0.3693
Mean energy / Boltzmann value: 1.065
Upper-valley offset, input: 0.6 eV
Upper-valley mass, input: 0.25 m0
Upper-valley / main-valley density: 0.006121
Hole mass, input: 0.6 m0
Thermal hole density: 4.527e+13 cm^-3
```
